# Thomson ionisation cross section: the assumption of target electrons at rest

## Statement

An electron of kinetic energy $E=mv^2/2$ meets a shell of $N$ electrons with ionisation energy $E_\mathrm{iz}$. Let $x=E/E_\mathrm{iz}>1$, $k=e^2/4\pi\varepsilon_0$, with $\mathrm{Ry}=k/(2a_0)$ the Rydberg energy. For free target electrons at rest,

$$\sigma_\mathrm{T}=4\pi a_0^2N\left(\frac{\mathrm{Ry}}{E_\mathrm{iz}}\right)^2\frac{x-1}{x^2}.$$

If they instead move isotropically with kinetic energy $K=mu^2/2$, then to first order in $K$, at fixed $E$ and $E_\mathrm{iz}$,

$$\sigma=\sigma_\mathrm{T}(1+\delta),\qquad \delta=\frac{K}{E_\mathrm{iz}}\,\frac{2x^2-3}{3x(x-1)}.$$

For the shell of a model Li$^+$ ion at $x=10$, $\delta=0.968$.

**Premises.** Collisions are binary, non-relativistic and between distinguishable electrons. The ion's field does not change $v$ before the collision. Every energy transfer $\varepsilon$ with $E_\mathrm{iz}\le\varepsilon\le E$ ionises. The cross section is the collision rate per target divided by the projectile flux, density times $v$.

## Where the assumption enters

For a target at rest, momentum transfer $q$ means $\varepsilon=\tfrac{1}{2}q^2/m$, and Rutherford scattering gives $d\sigma/d\varepsilon=\pi k^2/(E\varepsilon^2)$ per electron. Integration from $E_\mathrm{iz}$ to $E$ yields $\sigma_\mathrm{T}$. For a moving target, $\varepsilon=\mathbf q\cdot\mathbf u+\tfrac{1}{2}q^2/m$.

## Proof of the correction

With $\mathbf g=\mathbf v-\mathbf u$, Rutherford's law reads

$$g\,d\sigma=\frac{4k^2}{q^4}\,\delta_\mathrm{D}\!\left(\mathbf q\cdot\mathbf g-\frac{q^2}{m}\right)d^3q,$$

where $\delta_\mathrm{D}$ is Dirac's function. At fixed $\varepsilon$ it splits into $\delta_\mathrm{D}(\varepsilon-\mathbf q\cdot\mathbf u-\tfrac{1}{2}q^2/m)\,\delta_\mathrm{D}(\varepsilon-\mathbf q\cdot\mathbf v+\tfrac{1}{2}q^2/m)$. Averaging the first factor over the directions of $\mathbf u$ gives $1/(2qu)$; integrating the second over those of $\mathbf q$ gives $2\pi/(qv)$. Hence

$$\frac{d\sigma}{d\varepsilon}=\frac{4\pi k^2}{v^2u}\int\frac{dq}{q^4}.$$

The factors restrict $q$ to $m(w\mp u)$ and $m(v\mp v')$ respectively, with $\varepsilon=m(w^2-u^2)/2=m(v^2-v'^2)/2$. Both pairs of ends have the same product, $m^2(w^2-u^2)=m^2(v^2-v'^2)$, so one interval contains the other. The first is the inner one if $u\le v'$, that is $\varepsilon\le E-K$. Therefore

$$\frac{d\sigma}{d\varepsilon}=\frac{\pi k^2}{E}\begin{cases}\dfrac1{\varepsilon^2}+K\,\dfrac{4}{3\varepsilon^3}, & \varepsilon\le E-K,\\ \dfrac{4E-\varepsilon}{3\varepsilon^3}\sqrt{\dfrac{E-\varepsilon}{K}}, & E-K<\varepsilon\le E.\end{cases}$$

To first order in $K$, the upper strip contributes $\tfrac{2}{3}(K/E^2)$ to the integral of the bracketed cases. Adding the lower part gives

$$\frac{\sigma}{N}=\frac{\pi k^2}{E}\left[\frac1{E_\mathrm{iz}}-\frac1E+K\,\frac{2}{3E_\mathrm{iz}^2}-\frac{K}{E^2}\right],$$

and division by $\sigma_\mathrm{T}/N$ gives $\delta$. ∎

## Size for Li$^+$ and along the series

Model the two-electron ion of nuclear charge $Z$, with $Z=3$ for Li$^+$ and larger along the series, by the variational product of orbitals $e^{-\zeta r/a_0}$, with a fixed nucleus. Its energy $(2\zeta^2-4Z\zeta+5\zeta/4)\,\mathrm{Ry}$ is least at $\zeta=Z-0.3125$. Then $K=\mathrm{Ry}\,\zeta^2$ is the mean kinetic energy per electron, here assigned to each electron, and $E_\mathrm{iz}=(2\zeta^2-Z^2)\,\mathrm{Ry}$.

| Model Li$^+$, $N=2$, $x=10$ | Value |
|---|---|
| $E_\mathrm{iz}$ | 74.1 eV |
| $K$ | 98.3 eV |
| $\sigma_\mathrm{T}$ | 2.14 × 10⁻²² m² |
| $\delta$, first order | 0.968 |
| $\delta$, both cases integrated in full | 0.966 |

Target motion thus nearly doubles the model cross section at this energy.

Along the series, $K/E_\mathrm{iz}=1/[2-(Z/\zeta)^2]$ falls towards 1 as $Z$ grows. At fixed $x$ with $2x^2>3$, $\delta$ therefore falls towards $(2x^2-3)/[3x(x-1)]$, not zero. Thomson's scaling, $E_\mathrm{iz}^2\sigma$ a function of $x$ alone, is recovered within the first-order formula in the limit of large $Z$, but with a changed function.